# Jahn-Teller stabilisation and vertical splitting of a doubly degenerate defect level

A titanium ion replaces hafnium in cubic HfO₂ and traps one electron, giving the configuration 3d¹. Eight oxygen ions surround it at the corners of a cube. The orbitals \(|\theta\rangle\sim 3z^2-r^2\) and \(|\varepsilon\rangle\sim x^2-y^2\) point at the faces of the cube, away from the negative oxygen ions. They form a doubly degenerate level e, which lies below the triply degenerate level t₂ (\(xy,yz,zx\)). The electron occupies e, and the oxygen cage can respond by distorting.

The nuclei are treated as classical until part (g). Spin-orbit coupling is left out until part (h). Energies are measured from the degenerate level of the undistorted site.

**(a) Two distortions \(Q_1,Q_2\) of the cage transform like \(3z^2-r^2\) and \(x^2-y^2\). Find the most general coupling of the electron to them that is linear in \(Q_1,Q_2\).**

*Solution.* Without a magnetic field and without spin-orbit coupling the two orbitals can be taken real. The coupling is then a real symmetric 2×2 matrix, a combination of the unit matrix and

\[
\sigma_z=\begin{pmatrix}1&0\\0&-1\end{pmatrix},\qquad
\sigma_x=\begin{pmatrix}0&1\\1&0\end{pmatrix}.
\]

A quarter turn about \(z\) leaves \(|\theta\rangle\) and \(Q_1\) unchanged and reverses \(|\varepsilon\rangle\) and \(Q_2\). It therefore reverses \(\sigma_x\) but neither \(\sigma_z\) nor the unit matrix. Since the energy cannot change when site and electron are turned together, \(\sigma_x\) must come with \(Q_2\), and the other two with \(Q_1\):

\[
W=Q_1(a+b\,\sigma_z)+c\,Q_2\,\sigma_x .
\]

A threefold turn about a cube diagonal rotates both pairs, \((\theta,\varepsilon)\) and \((Q_1,Q_2)\), by 120° in their own planes:

\[
Q_1'=-\tfrac12Q_1-\tfrac{\sqrt3}{2}Q_2,\qquad Q_2'=\tfrac{\sqrt3}{2}Q_1-\tfrac12Q_2 .
\]

The matrices turn by twice that angle, 240°:

\[
\sigma_z\to-\tfrac12\sigma_z-\tfrac{\sqrt3}{2}\sigma_x,\qquad
\sigma_x\to\tfrac{\sqrt3}{2}\sigma_z-\tfrac12\sigma_x .
\]

The matrix with turned \(\sigma\)'s must equal \(W(Q_1',Q_2')\).

- Unit matrix: \(aQ_1=aQ_1'\) for all \(Q_1,Q_2\), so \(a=0\).
- Coefficient of \(Q_2\sigma_z\): \(\tfrac{\sqrt3}{2}c=-\tfrac{\sqrt3}{2}b\), so \(c=-b\). The coefficient of \(Q_1\sigma_x\) gives the same condition.

One constant is left. Reversing the sign convention of \(Q_2\) removes the minus sign, and with \(b=F\)

\[
W=F(Q_1\sigma_z+Q_2\sigma_x).
\]

We take \(F>0\); otherwise both \(Q\)'s are reversed. The same symmetry gives both distortions one stiffness \(K\), so in the harmonic approximation

\[
H=\tfrac12K(Q_1^2+Q_2^2)+F(Q_1\sigma_z+Q_2\sigma_x).
\]

The symmetric breathing of the cage shifts both e levels equally. It does not split them and is left out of the model. Other distortions can be judged with half turns about \(x\), \(y\) and \(z\), which leave both e orbitals unchanged. Each T₂ distortion (of type \(xy\), \(yz\) or \(zx\)) is reversed by one of these turns, so it has no linear matrix element within e. Polar distortions are excluded by inversion, because both orbitals are even. Each t₂ orbital is also reversed by one of the half turns, while \(Q_1\) and \(Q_2\) are not, so \(Q_1\) and \(Q_2\) do not mix e with t₂.

**(b) Find the two energy surfaces.**

*Solution.* Put \(Q_1=\rho\cos\varphi\) and \(Q_2=\rho\sin\varphi\). Since \(\sigma_z^2=\sigma_x^2=1\) and \(\sigma_z\sigma_x+\sigma_x\sigma_z=0\),

\[
W^2=F^2\left[Q_1^2+Q_2^2+Q_1Q_2(\sigma_z\sigma_x+\sigma_x\sigma_z)\right]=F^2\rho^2 .
\]

Each eigenvalue of \(W\) is therefore \(+F\rho\) or \(-F\rho\). The trace of \(W\) is zero, so there is one of each:

\[
E_\pm(\rho)=\tfrac12K\rho^2\pm F\rho .
\]

The energies do not depend on \(\varphi\), but the electronic state does. At \(\varphi=0\) the lower state is \(|\varepsilon\rangle\); at \(\varphi=\pi\) it is \(|\theta\rangle\).

**(c) Where is the lower surface lowest, and how much energy does the distortion gain?**

*Solution.* At small \(\rho\) the lower surface falls as \(-F\rho\), whereas the elastic cost grows as \(\rho^2\). The undistorted site is thus the tip of a cone and not a minimum. Completing the square gives

\[
E_-=\tfrac12K\left(\rho-\frac FK\right)^2-\frac{F^2}{2K}.
\]

The minimum is at \(\rho_0=F/K\), for any \(\varphi\): it is a circular trough. The stabilisation relative to the undistorted site is

\[
E_{\rm JT}=E_-(0)-E_-(\rho_0)=\frac{F^2}{2K}.
\]

The electron's own level falls by \(F\rho_0=F^2/K\), and the lattice takes back \(\tfrac12K\rho_0^2=F^2/(2K)\). Half of the electronic gain pays for the strain.

**(d) The electron is raised to the upper surface while the nuclei stay at the minimum. What energy does this take, and how does it compare with the stabilisation?**

*Solution.* With the nuclei fixed, the elastic energy is the same before and after and cancels:

\[
\Delta_{\rm v}=E_+(\rho_0)-E_-(\rho_0)=2F\rho_0=\frac{2F^2}{K}=4\,\frac{F^2}{2K}=4E_{\rm JT}.
\]

The vertical splitting is four times as large as the stabilisation. The factor has two sources. The lower level lies \(2E_{\rm JT}\) below the original level, because the stabilisation is what remains after half of that fall has been spent on strain. The upper level lies equally far above, which doubles the distance.

For a defect calculation this means that a level \(2E_{\rm JT}\) below its undistorted position does not signal a total-energy gain of \(2E_{\rm JT}\). The model contains no repulsion between electrons and no self-interaction error. Orbital energies from a self-consistent calculation can contain such terms, so the ratio need not hold for them.

**(e) Evaluate the results for \(K=1000\) eV/nm² and \(F=20\) eV/nm.**

*Solution.* These are round model parameters, not values computed for Ti in HfO₂.

\[
\rho_0=\frac{20}{1000}\ {\rm nm}=0.020\ {\rm nm},\qquad
E_{\rm JT}=\frac{20^2}{2\times1000}\ {\rm eV}=0.20\ {\rm eV},
\]
\[
\Delta_{\rm v}=2\times20\times0.020\ {\rm eV}=0.80\ {\rm eV}.
\]

The levels lie at −0.40 and +0.40 eV, and the elastic cost is 0.20 eV. Direct numerical minimisation of the lowest eigenvalue of \(H\), without use of the formulas above, gives the same distortion and energies and a ratio of 4.0000.

**(f) How does the ratio change with (i) two paired electrons, (ii) a static splitting, (iii) quadratic coupling?**

*Solution.* (i) Let two electrons share the lower orbital, with their repulsion ignored. The energy is \(\tfrac12K\rho^2-2F\rho\), with its minimum at \(\rho=2F/K\). The stabilisation is \(2F^2/K=0.80\) eV and the orbital splitting is \(2F\rho=4F^2/K=1.60\) eV. The ratio is 2: the force has doubled, so the splitting doubles while the stabilisation grows fourfold. This is a property of the model without repulsion. In a 3d² ion, exchange favours a triplet with one electron in each e orbital. That state is orbitally non-degenerate and has no Jahn-Teller distortion.

(ii) A site of lower symmetry may have a splitting \(\delta\) before any Jahn-Teller distortion. Add \(\tfrac12\delta\,\sigma_z\) to \(H\), with \(\delta>0\). The lower electronic level becomes minus the length of the vector \((FQ_1+\tfrac12\delta,\;FQ_2)\). By the triangle inequality this length is at most \(F\rho+\tfrac12\delta\), which is reached at \(\varphi=0\). The minimum therefore lies at \(\varphi=0\), where

\[
E_-=\tfrac12K\rho^2-F\rho-\tfrac12\delta .
\]

Again \(\rho_0=F/K\). Relative to the lower level at \(Q=0\), which is \(-\tfrac12\delta\), the stabilisation is still \(E_{\rm JT}\). The splitting is

\[
\Delta_{\rm v}=2\left(F\rho_0+\tfrac12\delta\right)=4E_{\rm JT}+\delta .
\]

For \(\delta=0.1\) eV this is 0.90 eV, a ratio of 4.5; for \(\delta=0.3\) eV it is 1.10 eV, a ratio of 5.5. The trough has also become a single well.

(iii) In second order, the combinations \(Q_1^2-Q_2^2\) and \(-2Q_1Q_2\) transform like \(Q_1\) and \(Q_2\). They add

\[
G\left[(Q_1^2-Q_2^2)\sigma_z-2Q_1Q_2\sigma_x\right],
\]

taken here with \(G>0\) and \(2G<K\). The factors multiplying \(\sigma_z\) and \(\sigma_x\) are now

\[
w_1=F\rho\cos\varphi+G\rho^2\cos2\varphi,\qquad w_2=F\rho\sin\varphi-G\rho^2\sin2\varphi .
\]

Because \(\cos\varphi\cos2\varphi-\sin\varphi\sin2\varphi=\cos3\varphi\),

\[
w_1^2+w_2^2=F^2\rho^2+G^2\rho^4+2FG\rho^3\cos3\varphi .
\]

The lower surface is lowest where \(\cos3\varphi=1\), that is, in three wells. There the root is \(F\rho+G\rho^2\), so

\[
E_-=\tfrac12(K-2G)\rho^2-F\rho,\qquad \rho_0=\frac{F}{K-2G},\qquad E_{\rm JT}=\frac{F^2}{2(K-2G)}=\tfrac12F\rho_0 .
\]

The splitting is \(2(F\rho_0+G\rho_0^2)\), and the ratio is

\[
\frac{\Delta_{\rm v}}{E_{\rm JT}}=4\left(1+\frac{G\rho_0}{F}\right)=4\,\frac{K-G}{K-2G}.
\]

For \(G=50\) eV/nm² this gives \(4\times950/900=4.22\), with a stabilisation of 0.222 eV and a splitting of 0.938 eV. Between the wells, at \(\cos3\varphi=-1\), the sign of \(G\) is reversed in \(E_-\), and the lowest energy on that line is \(-F^2/[2(K+2G)]\). The barrier is

\[
\frac{F^2}{2}\left(\frac1{K-2G}-\frac1{K+2G}\right)=(0.222-0.182)\ {\rm eV}=0.040\ {\rm eV}.
\]

This is close to the thermal energy of 0.034 eV at 398 K (125 °C). With these numbers the distortion should not be pictured as frozen into one well at that temperature.

**(g) The nuclei are quantum particles. With \(G=\delta=0\) and a modal mass \(M=16\) u, how sharp is the vertical splitting?**

*Solution.* The vibrational quantum is \(\hbar\omega=\hbar\sqrt{K/M}=51\) meV, so \(E_{\rm JT}/\hbar\omega=3.9\). By the completed square in (c), the radial motion about the trough is harmonic with the same \(K\) and \(M\). Its zero-point energy is \(\tfrac12\hbar\omega\), and motion along the trough meets no restoring force. This suggests a ground energy

\[
E_0\approx-E_{\rm JT}+\tfrac12\hbar\omega=-0.174\ {\rm eV}.
\]

The estimate omits the kinetic energy of motion along the trough and the coupling between the surfaces. Diagonalising the full \(H\) with nuclear kinetic energy gives −0.173 eV.

The zero-point variance of \(\rho\) is \(\hbar/(2M\omega)=\hbar\omega/(2K)\). Since the gap at fixed nuclei is \(2F\rho\), its standard deviation is

\[
2F\sqrt{\frac{\hbar\omega}{2K}}=40\sqrt{\frac{0.0511}{2000}}\ {\rm eV}=0.20\ {\rm eV}.
\]

The diagonalisation confirms this, with a mean gap of 0.81 eV. At 300 K the mean is 0.86 eV and the standard deviation 0.225 eV; at 398 K they are 0.87 and 0.24 eV.

The rise of the mean comes from motion along the trough. The energy scale of this rotation, \(\hbar^2/(2M\rho_0^2)=(\hbar\omega)^2/(2K\rho_0^2)\approx3\) meV, is far below \(k_BT\), so the motion along the trough is nearly classical, although the radial vibration is not. Its mean kinetic energy is \(\tfrac12M\langle v^2\rangle=\tfrac12k_BT\). The mean centrifugal force \(M\langle v^2\rangle/\rho_0=k_BT/\rho_0\) pushes outward and is balanced by the elastic force \(K\langle s\rangle\), where \(s=\rho-\rho_0\). For a small shift this gives

\[
\langle s\rangle=\frac{k_BT}{K\rho_0}.
\]

At 398 K this is \(0.0343/20=0.0017\) nm and raises the mean gap by \(2F\langle s\rangle=0.07\) eV, in line with the diagonalisation. The relation \(\Delta_{\rm v}=4E_{\rm JT}\) thus refers to the classical minimum. The spread describes the gap \(2F\rho\) over the nuclear distribution; it does not give the strength of an optical transition, which between two even d orbitals is forbidden for electric dipoles at an inversion-symmetric site.

**(h) Which neglected effects matter for such an ion in a gate oxide?**

*Solution.* Take a t₂ level 2.0 eV above e, a spin-orbit constant of 20 meV, and an undistorted defect level 1.0 eV below the conduction band. All are rough assumptions, and the shifts of the t₂ levels caused by \(Q_1,Q_2\) are ignored. With these numbers t₂ lies 1.0 eV above the edge of the conduction band. It is treated here as a sharp level, although mixing with the band states would broaden it.

*Spin-orbit coupling.* Each component of the orbital angular momentum is reversed by a half turn that leaves the e orbitals unchanged, so it has no matrix element within e. The coupling acts through t₂. Diagonalising the whole d shell at the distorted minimum changes the gap by −0.13 meV.

*T₂ distortions.* They can mix the occupied level with t₂, which lies \(\Delta=2.0+0.4=2.4\) eV higher. How strongly depends on the distortion and on the position in the trough: the \(xy\) distortion mixes \(|\theta\rangle\) with the \(xy\) orbital but leaves \(|\varepsilon\rangle\) unmixed. Take the first case, with matrix element \(F_TQ\). To second order the energy falls by \(F_T^2Q^2/\Delta\), which lowers the stiffness to \(K-2F_T^2/\Delta\). If this distortion has the same \(K\) and coupling \(F_T=20\) eV/nm, the result is \(1000-800/2.4=667\) eV/nm². For this choice of \(F_T\) the minimum remains stable, but the softening is large, and the choice is not a safe one. The cube has two distortions of type \(xy\), and in a point-charge picture of the cage their most strongly coupled combination has \(F_T\) of about 1.4 to 1.7 times \(F\), that is 28 to 34 eV/nm. In this estimate stability is lost above \(F_T=\sqrt{K\Delta/2}\approx35\) eV/nm.

*Gate field.* At 2 MV/cm (0.2 V/nm), a relative permittivity of 25, an effective ionic charge of 5\(e\) and a volume \(v=0.0332\) nm³ per formula unit give a polar displacement \(u=\varepsilon_0(\varepsilon_r-1)\mathcal Ev/(5e)=0.0018\) nm. This counts the electronic part of the polarisation as ionic and so overestimates \(u\) somewhat. By (a) the displacement cannot split e linearly. A dimensional estimate of the quadratic effect, \(Fu^2/R\) with a bond length \(R=0.22\) nm, is 0.3 meV. Eight oxygen ions that all move by \(u\) have the normalised amplitude \(\sqrt8\,u\), which raises the estimate to about 2 meV. Both values are small beside the gap of 0.80 eV.

*Loss of the electron.* At the minimum the electron is bound vertically by \(1.0+0.4=1.4\) eV. Let an electrode with empty states at the right energy lie 2.5 nm away, downhill in the field. For a tunnelling mass of 0.2 electron masses, the barrier integral \(2\int\!\sqrt{2m(1.4\ {\rm eV}-e\mathcal Es)}\,ds/\hbar\) is 12.3. With an attempt rate equal to the binding energy divided by \(h\), the escape time is about 0.6 ns. Before the lattice relaxes the binding is only 1.0 eV, and the same estimate gives about 0.08 ns. Even this is far longer than the vibrational period of 81 fs, so the lattice has time to relax, but the trap is not a lasting store of charge there. Without a field, thermal emission needs \(1.0+0.2=1.2\) eV from the relaxed state. With one attempt per vibrational period it takes of the order of 100 s at 398 K. This is not the storage time under the gate field, even far from an electrode: the field brings the conduction band of the oxide down to the electron's level after \(1.4/0.2=7\) nm, and the barrier integral over that distance gives an escape time of about 0.3 ms for a sharp binding of 1.4 eV. The binding \(1.0\ {\rm eV}+F\rho\) is not sharp: by (g) it has a standard deviation of about 0.1 eV, and over so long a barrier the weakly bound configurations dominate the rate. Averaging over the vibrational distribution shortens the time to about 0.02 ms at 398 K, while the time for the electrode at 2.5 nm hardly changes. The breathing of the cage, left out in (a), would bind the electron more deeply for the same undistorted level and lengthen the times for escape from the relaxed state.

*The real film.* Cubic symmetry is itself an assumption. A HfO₂ gate film can be amorphous or monoclinic, and then no symmetry makes the two orbitals degenerate. A static splitting of 0.3 eV, used here as an illustration, moves the gap from 0.80 to 1.10 eV by (f). The small Ti ion may also move off centre, which the model does not describe. The field of 2 MV/cm is below the rough breakdown field of HfO₂, several MV/cm. The chosen \(K\) and \(F\) give a plausible scale, but a prediction for Ti would need both from a calculation of that defect. The numerical output below lists the values used.

## Values computed for the example and the checks

```
stiffness K = 1000 eV/nm^2
linear coupling F = 20 eV/nm
modal mass = 16 u
distortion rho0 = 0.0200 nm
electronic gain = 0.4000 eV
elastic cost = 0.2000 eV
stabilisation E_JT = 0.2000 eV
lower level at minimum = -0.4000 eV
upper level at minimum = +0.4000 eV
vertical splitting = 0.8000 eV
splitting / stabilisation = 4.0000
two electrons: stabilisation = 0.8000 eV
two electrons: orbital splitting = 1.6000 eV
two electrons: ratio = 2.0000
static splitting 0.1 eV: gap = 0.9000 eV, ratio = 4.500
static splitting 0.3 eV: gap = 1.1000 eV, ratio = 5.500
quadratic coupling G = 50 eV/nm^2
with G: stabilisation = 0.2222 eV
with G: vertical splitting = 0.9383 eV
with G: ratio = 4.222
with G: barrier between wells = 0.0404 eV
vibrational quantum = 51.11 meV
E_JT / vibrational quantum = 3.91
vibronic ground energy = -0.1734 eV
estimate -E_JT + quantum/2 = -0.1744 eV
estimated zero-point gap spread = 0.202 eV
T = 0 K: mean gap = 0.806 eV, standard deviation = 0.201 eV
T = 300 K: mean gap = 0.855 eV, standard deviation = 0.225 eV
T = 398 K: mean gap = 0.872 eV, standard deviation = 0.243 eV
thermal energy at 398 K = 34.3 meV
assumed e-t2 crystal-field gap = 2.0 eV
assumed spin-orbit constant = 20 meV
spin-orbit change of gap = -0.126 meV
assumed T2 coupling = 20 eV/nm
T2 stiffness after mixing = 667 eV/nm^2
gate-oxide field = 2.0 MV/cm
assumed relative permittivity = 25
assumed effective ionic charge = 5 e
assumed volume per formula unit = 0.0332 nm^3
assumed metal-oxygen distance = 0.22 nm
polar displacement = 0.00176 nm
second-order polar splitting = 0.281 meV
assumed depth of undistorted level = 1.0 eV
vertical binding at minimum = 1.40 eV
thermal ionisation energy = 1.20 eV
assumed tunnelling mass = 0.2 m_e
distance to electrode = 2.5 nm
tunnelling exponent = 12.26
tunnelling time = 0.62 ns
vibrational period = 80.9 fs
thermal emission time at 398 K = 1.3e+02 s
```
